## Homometric density profiles from zero flipping

Two density profiles are called homometric here when they give the same reflectivity at every momentum transfer. For a stack of equal slabs on a substrate, all profiles homometric to a given one follow from the zeros of one real polynomial. Each real zero off the unit circle, and each pair of nonreal conjugate zeros off it, can be moved to the other side of the circle, and every such move gives another profile with the same reflectivity.

### Premises and conventions

1. The $z$ axis points from vacuum into the stack, whose surface is at $z=0$. Time dependence is $e^{-i\omega t}$, so $e^{ikz}$ with $k>0$ travels into the stack.
2. The radiation is $s$-polarised with vacuum wavenumber $k_0$ and grazing angle $\theta$. The relative permittivity is $1-4\pi\rho(z)/k_0^2$, where $\rho$ is the real scattering-length density. Absorption is left out.
3. The momentum transfer is $q=2k=2k_0\sin\theta>0$.
4. There are $N$ slabs of equal, known thickness $d$ with sharp interfaces. Slab $j$ fills $(j-1)d<z<jd$ and has density $\rho_j$. Vacuum has $\rho_0=0$, and the substrate fills $z>Nd$ with known density $\rho_{N+1}=\rho_s>0$.
5. The top and bottom interfaces have nonzero steps: $\rho_1\neq0$ and $\rho_N\neq\rho_s$.
6. The reflected amplitude is kept to first order in $\rho$. This is the Born approximation.

### The reflected amplitude

With the in-plane phase factor removed, the field obeys

$$
\psi''+\left[k^2-4\pi\rho(z)\right]\psi=0 .
$$

Write $\psi=e^{ikz}+\psi_1$, with $\psi_1$ of first order in $\rho$. Collecting the first-order terms gives

$$
\psi_1''+k^2\psi_1=4\pi\rho(z)\,e^{ikz}.
$$

The Green function with outgoing waves on both sides is

$$
G(z,z')=\frac{e^{ik|z-z'|}}{2ik},\qquad G''+k^2G=\delta(z-z').
$$

It solves the homogeneous equation away from $z'$, and its slope jumps there by $[ik-(-ik)]/(2ik)=1$, as the delta function requires. In the vacuum above the stack $z<z'$, so $|z-z'|=z'-z$ and

$$
\psi_1(z)=e^{-ikz}\,\frac{4\pi}{2ik}\int_0^\infty\rho(z')e^{2ikz'}\,dz' .
$$

The coefficient of $e^{-ikz}$ is the reflected amplitude. With $q=2k$,

$$
r(q)=\frac{4\pi}{iq}\int_0^\infty\rho(z)e^{iqz}\,dz. \tag{1}
$$

The substrate integral is defined by multiplying its density by $e^{-\varepsilon(z-Nd)}$ and letting $\varepsilon\to0^+$ after integration.

Set $x=e^{iqd}$. Slab $j$ contributes

$$
\rho_j\int_{(j-1)d}^{jd}e^{iqz}\,dz
=\frac{i}{q}\rho_j\left(x^{j-1}-x^j\right),
$$

and the substrate contributes

$$
\lim_{\varepsilon\to0^+}\frac{\rho_s x^N}{\varepsilon-iq}=\frac{i}{q}\rho_s x^N .
$$

In the sum of these terms, the power $x^j$ receives $\rho_{j+1}$ from the medium below interface $j$ and $-\rho_j$ from the medium above it. Define the density steps and their polynomial by

$$
\Delta_j=\rho_{j+1}-\rho_j,\qquad
P(x)=\sum_{j=0}^{N}\Delta_jx^j . \tag{2}
$$

The integral in (1) equals $iP(e^{iqd})/q$. Therefore

$$
r(q)=\frac{4\pi}{q^2}P(e^{iqd}),\qquad
R(q)=|r(q)|^2=\frac{16\pi^2}{q^4}\left|P(e^{iqd})\right|^2. \tag{3}
$$

The polynomial has real coefficients. Its degree is $N$ because $\Delta_N\neq0$, and zero is not among its roots because $P(0)=\Delta_0=\rho_1\neq0$. The densities are recovered by partial sums,

$$
\rho_j=\sum_{i=0}^{j-1}\Delta_i,\qquad P(1)=\rho_s. \tag{4}
$$

Thus, for fixed $N$ and $d$, a profile and its polynomial determine each other.

### What the reflectivity determines

Let $\varphi=qd$. Multiplying $P(e^{i\varphi})$ by its complex conjugate gives

$$
\left|P(e^{i\varphi})\right|^2=A_0+2\sum_{m=1}^{N}A_m\cos m\varphi,
\qquad A_m=\sum_{j=0}^{N-m}\Delta_j\Delta_{j+m}. \tag{5}
$$

The reflectivity therefore depends on the steps through their autocorrelation $A_m$. Since $\cos m\varphi$ is a polynomial of degree $m$ in $\cos\varphi$, the right side of (5) is a polynomial of degree at most $N$ in $\cos\varphi$. Its values at $N+1$ distinct values of $\cos qd$ fix all its coefficients. Two profiles whose reflectivities agree at such a set of points hence agree at every $q>0$.

The same information can be written without a modulus. The coefficients of $P$ are real, so $P(x)^*=P(1/x)$ on the unit circle. There

$$
|P(x)|^2=P(x)P(1/x)=\sum_{m=-N}^{N}A_{|m|}x^m. \tag{6}
$$

The last equality, between $P(x)P(1/x)$ and the sum, holds for every $x\neq0$, since both are Laurent polynomials with the same coefficients. The problem is now algebraic: find every real polynomial $Q$ of degree at most $N$ for which

$$
Q(x)Q(1/x)=P(x)P(1/x). \tag{7}
$$

### Flipping one factor

A real polynomial factors over the real numbers into linear factors, one for each real zero, and quadratic factors, one for each pair of nonreal conjugate zeros. Let $f$ be one such factor of $P$, of degree $n=1$ or $2$. Define its reversed factor

$$
f^\#(x)=x^n f(1/x). \tag{8}
$$

Reversal exchanges the order of the coefficients:

$$
(\alpha+\beta x)^\#=\beta+\alpha x,\qquad
(\alpha+\beta x+\gamma x^2)^\#=\gamma+\beta x+\alpha x^2 .
$$

Three properties follow.

**The modulus is unchanged.** On the unit circle $|x^n|=1$ and $1/x=x^*$. Since $f$ has real coefficients,

$$
|f^\#(x)|=|f(x^*)|=|f(x)^*|=|f(x)|. \tag{9}
$$

**The zeros are reflected through the unit circle.** Since $P(0)\neq0$, also $f(0)\neq0$, so $f^\#$ has the same degree as $f$. Equation (8) gives $f^\#(1/a)=0$ whenever $f(a)=0$. A real zero $a$ moves to $1/a$. A pair $a,a^*$ moves to $1/a,1/a^*$, which is the pair obtained by the reflection $a\mapsto1/a^*$. Both members must move together, since otherwise the polynomial would lose its real coefficients.

**The substrate density is unchanged.** Setting $x=1$ in (8) gives $f^\#(1)=f(1)$. Replacing $f$ by $f^\#$ in $P$ therefore preserves $P(1)=\rho_s$, including its sign.

With the normalisation (8), the new polynomial has the same $|P|^2$ on the circle and the same substrate density. By (3) its reflectivity equals the original one, with no scale factor to adjust. If the factor were instead written as $x-1/a$ in place of $x-a$, the relation $|x-1/a|=|x-a|/|a|$ on the circle would leave a constant factor $1/a^2$ in $R$.

### Flips give every solution

It remains to show that (7) has no further solutions. Compare the coefficients of $x^N$ on its two sides:

$$
Q_0Q_N=\Delta_0\Delta_N\neq0 . \tag{10}
$$

So $Q$ has degree $N$ and a nonzero constant term. Multiply (7) by $x^N$. For $w\neq0$ let $m_P(w)$ be the multiplicity of $w$ as a zero of $P$, with $m_P(w)=0$ if $P(w)\neq0$. The polynomial $x^NP(x)P(1/x)$ has at $w$ a zero of multiplicity $m_P(w)+m_P(1/w)$. Equality of the two sides gives

$$
m_Q(w)+m_Q(1/w)=m_P(w)+m_P(1/w). \tag{11}
$$

*Zeros on the circle.* If $|w|=1$, then $1/w=w^*$. Real coefficients make the multiplicities at $w$ and $w^*$ equal, so (11) becomes $2m_Q(w)=2m_P(w)$. These zeros are common to all solutions, and flipping them produces nothing new.

*Zeros off the circle.* If $|w|\neq1$, let

$$
M=m_P(w)+m_P(1/w).
$$

By (11), $m_Q(w)$ can take the values $0,1,\ldots,M$, and $m_Q(1/w)$ is then $M-m_Q(w)$. For nonreal $w$, the multiplicities at $w^*$ and $1/w^*$ follow by conjugation. Each value is reached from $P$ by flipping a suitable number of the $M$ factors with zeros in this group.

The zeros of $Q$ are thus those of a polynomial $\tilde P$ obtained from $P$ by flips. Two polynomials with the same zeros and multiplicities differ by a constant, so $Q=\kappa\tilde P$. Both have the same modulus on the circle, so $|\kappa|=1$, and both are real, so $\kappa=\pm1$. The condition $Q(1)=\tilde P(1)=\rho_s>0$ selects $\kappa=1$. Flips therefore give every homometric profile on the known substrate. Without the condition on the substrate, each solution is joined by its overall negative.

### Counting the profiles

Number the groups of off-circle zeros by $c$ and let $M_c$ be the number $M$ of group $c$. The choices in different groups are independent, so the number of profiles on the known substrate is

$$
W=\prod_c(M_c+1). \tag{12}
$$

Let $n_r$ be the number of real zeros off the circle and $n_c$ the number of nonreal conjugate pairs off the circle, both counted with multiplicity. Then $\sum_cM_c=n_r+n_c$. Since $M+1\leq2^M$ for every nonnegative integer $M$,

$$
W\leq2^{\,n_r+n_c}\leq2^N. \tag{13}
$$

The last step uses $n_r+2n_c\leq N$. The first inequality is an equality when every $M_c=1$. The bound $2^N$ is reached when all $N$ zeros are real, lie off the circle, and no two of them are equal or reciprocal to each other. A conjugate pair uses two zeros but supplies one binary choice.

### Two distinguished profiles

If every factor is flipped, the polynomial becomes $x^NP(1/x)$ and the step sequence is reversed, $\Delta_j\to\Delta_{N-j}$. Partial summation gives the densities

$$
\tilde\rho_j=\sum_{i=0}^{j-1}\Delta_{N-i}
=\rho_s-\rho_{N+1-j}. \tag{14}
$$

This profile has nonnegative densities if and only if no slab of the original profile is denser than the substrate.

A second distinguished profile follows from the top-slab density $Q_0=Q(0)$. Let $b_1,\ldots,b_N$ be the zeros of $Q$. Factorisation gives $|Q_0/Q_N|=\prod_k|b_k|$. Multiplication by $|Q_0Q_N|=|\Delta_0\Delta_N|$ from (10) gives

$$
Q_0^2=|\Delta_0\Delta_N|\prod_{k=1}^{N}|b_k|. \tag{15}
$$

Moving a zero from inside to outside the circle increases the product. Hence the profile with no zeros inside the circle has the largest $|\rho_1|$ in the homometric set. It is unique, because for every group of off-circle zeros the choice is then fixed.

### Illustration: a four-slab resist and underlayer stack

Consider a model stack with two resist slabs above two underlayer slabs. All its parameters are assumed. Each slab is 5 nm thick, and densities are given in the unit $\rho_u=$ 10⁻⁴ nm$^{-2}$. From top to bottom the slab densities are 12, 14, 18 and 19, and the substrate density is 18. The differences across the five interfaces give

$$
\frac{P(x)}{\rho_u}=12+2x+4x^2+x^3-x^4
=(2+x)(3-x)(2+x^2). \tag{16}
$$

Multiplying the first two factors gives $6+x-x^2$, and multiplication by $2+x^2$ restores the five coefficients. The zeros are $-2$, $3$ and the pair $\pm i\sqrt2$. All lie outside the unit circle, and no two are reciprocal to each other. Here $n_r=2$ and $n_c=1$, so (12) gives $2^3=8$ profiles, fewer than the bound $2^4=16$.

Call the factors $a=2+x$, $b=3-x$ and $c=2+x^2$. Their reversed forms are

$$
a^\#=1+2x,\qquad b^\#=-1+3x,\qquad c^\#=1+2x^2 .
$$

As an example, flipping $a$ alone gives

$$
(1+2x)(3-x)(2+x^2)=6+10x-x^2+5x^3-2x^4 .
$$

The partial sums of these coefficients are the densities in the second row of the table. The other rows follow in the same way. All densities are in units of $\rho_u$.

| Flipped factors | $\rho_1$ | $\rho_2$ | $\rho_3$ | $\rho_4$ | $\rho_s$ |
|---|---:|---:|---:|---:|---:|
| none | 12 | 14 | 18 | 19 | 18 |
| $a$ | 6 | 16 | 15 | 20 | 18 |
| $c$ | 6 | 7 | 18 | 20 | 18 |
| $a,c$ | 3 | 8 | 12 | 22 | 18 |
| $b$ | -4 | 6 | 10 | 15 | 18 |
| $a,b$ | -2 | 0 | 11 | 12 | 18 |
| $b,c$ | -2 | 3 | 2 | 12 | 18 |
| $a,b,c$ | -1 | 0 | 4 | 6 | 18 |

The common reflectivity follows from the squared moduli of the three factors. With $\varphi=qd$,

$$
R(q)=\frac{16\pi^2\rho_u^2}{q^4}
(5+4\cos\varphi)(10-6\cos\varphi)(5+4\cos2\varphi). \tag{17}
$$

Each bracket is the same for a factor and its reversed form. At $q=$ 4 nm$^{-1}$, all eight profiles have the Born reflectivity $R=$ 7.21 × 10⁻⁷.

If the densities are required to be nonnegative, the last four rows are excluded. The reason is visible in the constant terms: flipping $b$ changes its constant from $3$ to $-1$, while the constants of $a$, $a^\#$, $c$ and $c^\#$ are positive, so $\rho_1=Q(0)$ becomes negative. The first four rows remain. Among them the density of the lower resist slab ranges from 7.00 × 10⁻⁴ to 0.00160 nm$^{-2}$, although the reflectivity and the substrate density are the same.

Knowledge of the top-slab density $\rho_1=$ 12 $\rho_u$ selects the first row, in agreement with (15): its zeros all lie outside the circle, and its top slab has the largest $|\rho_1|$ of the eight. A top-slab density of 6 $\rho_u$ would leave two profiles, those with $a$ or $c$ flipped, and one further density, such as $\rho_2$, would then distinguish them.